# Charge-State Equilibration of Fast Protons Entering Silicon: test program

```python
"""
Result under test: charge fractions of a fast ion in a random medium relax as
    F1(x) = Feq + (F1(0) - Feq) exp(-x/L),
    Feq = sl/(sc+sl),   L = 1/(N (sc+sl)).
F1: charged fraction; x: depth (nm); N: atoms per nm^3;
sc, sl: capture and loss cross sections (nm^2).
For sc = sl = 1e-16 cm^2 in silicon, L is about 1 nm.
The program also sizes slowing down, crystal order, a third charge state,
and the broadening of the neutral state inside the solid.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.stats import poisson

rng = np.random.default_rng(12345)

# Inputs
lattice_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
density = 8 / lattice_nm**3
sigma_cm2 = 1e-16
sigma = sigma_cm2 * 1e14
energy_keV = 50.0


def relaxation_length(capture, loss):
    return 1 / (density * (capture + loss))


def charged_fraction(x, start, capture, loss):
    equilibrium = loss / (capture + loss)
    decay = np.exp(-x / relaxation_length(capture, loss))
    return equilibrium + (start - equilibrium) * decay


length = relaxation_length(sigma, sigma)
free_path = 1 / (density * sigma)
assert 0.9 < length < 1.1


# Individual ions with exponentially distributed free paths
def simulate_fraction(depth, start, capture, loss, ions=100000):
    charged = np.full(ions, bool(start))
    position = np.zeros(ions)
    active = np.arange(ions)
    while active.size:
        cross_section = np.where(charged[active], capture, loss)
        position[active] += rng.exponential(1 / (density * cross_section))
        active = active[position[active] < depth]
        charged[active] = ~charged[active]
    return charged.mean()


largest_mc_error = 0.0
for capture, loss in [(sigma, sigma), (2 * sigma, 0.5 * sigma)]:
    for start in (0, 1):
        for depth in (0.5, 1.0, 3.0):
            simulated = simulate_fraction(depth, start, capture, loss)
            predicted = charged_fraction(depth, start, capture, loss)
            largest_mc_error = max(largest_mc_error, abs(simulated - predicted))
# One standard error is at most 0.0016 for 100000 ions.
assert largest_mc_error < 0.008


# Equal cross sections: an even number of changes restores the first state
def even_count_probability(depth):
    return poisson.pmf(np.arange(0, 80, 2), density * sigma * depth).sum()


for depth in (0.3, 1.0, 4.0):
    assert abs(even_count_probability(depth)
               - charged_fraction(depth, 1, sigma, sigma)) < 1e-10
deviation = 0.01
depth_formula = length * np.log(0.5 / deviation)
depth_counted = brentq(
    lambda x: even_count_probability(x) - 0.5 - deviation, 0.1, 10)
assert abs(depth_formula - depth_counted) < 1e-7

# Slowing down with rough stopping and assumed cross-section power laws
stopping = 0.1
capture_power, loss_power = -3.0, -0.5


def slowing_rate(x, fraction):
    ratio = (energy_keV - stopping * x) / energy_keV
    capture = sigma * ratio**capture_power
    loss = sigma * ratio**loss_power
    return density * (loss * (1 - fraction) - capture * fraction)


depths = np.linspace(0, 5, 101)
slowing = solve_ivp(slowing_rate, (0, 5), [1.0], t_eval=depths,
                    rtol=1e-9, atol=1e-11)
assert slowing.success
slowing_error = np.max(np.abs(
    slowing.y[0] - charged_fraction(depths, 1, sigma, sigma)))
assert slowing_error < 0.02

# Straight paths through a diamond lattice of charge-switching disks
face_centred = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([face_centred, face_centred + 0.25])
index = np.arange(-10, 10)
cells = np.stack(np.meshgrid(index, index, index), axis=-1).reshape(-1, 3)
atoms = lattice_nm * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
atoms = atoms[np.einsum("ij,ij->i", atoms, atoms) < 5.05**2]
disk_radius = np.sqrt(sigma / np.pi)
crystal_depths = np.linspace(0, 4, 201)


def crystal_counts(paths, fixed_direction=None):
    counts = np.empty((paths, crystal_depths.size), dtype=int)
    for i in range(paths):
        if fixed_direction is None:
            direction = rng.normal(size=3)
            direction /= np.linalg.norm(direction)
        else:
            direction = fixed_direction
        relative = atoms - rng.random(3) * lattice_nm
        along = relative @ direction
        impact_squared = np.einsum("ij,ij->i", relative, relative) - along**2
        hit = (along > 0) & (along <= 4) & (impact_squared < sigma / np.pi)
        counts[i] = np.searchsorted(np.sort(along[hit]), crystal_depths,
                                    side="right")
    return counts


random_paths = 5000
counts = crystal_counts(random_paths)
mean_hits = counts[:, -1].mean()
expected_hits = density * sigma * 4
assert abs(mean_hits - expected_hits) < 0.12
crystal_signal = (1 - 2 * (counts % 2)).mean(axis=0)
crystal_length = crystal_depths[np.argmax(crystal_signal < np.exp(-1))]
assert 0.6 < crystal_length < 1.5

aligned = crystal_counts(1500, np.array([1, 1, 0]) / np.sqrt(2))
unhit_simulated = np.mean(aligned[:, -1] == 0)
rows_per_area = density * lattice_nm / np.sqrt(2)
unhit_formula = 1 - rows_per_area * sigma
assert abs(unhit_simulated - unhit_formula) < 0.05

# Add H- with rough assumed cross sections; order is H+, H0, H-
attachment, detachment = 0.01 * sigma, 5 * sigma
rates = density * np.array([
    [-sigma, sigma, 0],
    [sigma, -sigma - attachment, detachment],
    [0, attachment, -detachment]])
values, vectors = np.linalg.eig(rates)
order = np.argsort(np.abs(values))
steady = np.real(vectors[:, order[0]])
steady /= steady.sum()
three_state_length = -1 / np.real(values[order[1]])
assert steady[2] < 0.01 and abs(three_state_length / length - 1) < 0.02

# Screened proton: radial equation in atomic units
speed = np.sqrt(2 * energy_keV * 1e3 * const.e / const.m_p)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
speed_au = speed / const.physical_constants["atomic unit of velocity"][0]
valence_density_au = 4 * density * bohr_nm**3
plasma_energy_au = np.sqrt(4 * np.pi * valence_density_au)
screening_au = speed_au / plasma_energy_au


def ground_energy(screening_length):
    step = 0.02
    radius = step * np.arange(1, 2001)
    potential = -np.exp(-radius / screening_length) / radius
    diagonal = 1 / step**2 + potential
    off_diagonal = np.full(radius.size - 1, -0.5 / step**2)
    return eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


assert abs(ground_energy(np.inf) + 0.5) < 1e-3
binding_eV = -ground_energy(screening_au) * hartree_eV
broadening_eV = const.hbar * density * sigma * 1e9 * speed / const.e
assert 0 < broadening_eV < binding_eV

print(f"Silicon lattice parameter: {lattice_nm:.4f} nm")
print(f"Silicon atomic density: {density:.2f} nm^-3")
print(f"Each cross section: {sigma_cm2:.1e} cm^2 = {sigma:.3f} nm^2")
print(f"Mean free path of each process: {free_path:.3f} nm")
print(f"Relaxation length L: {length:.3f} nm = {length/bohr_nm:.1f} bohr")
print(f"Equilibrium charged fraction: {sigma/(sigma+sigma):.2f}")
for depth in (0, 1, 2, 4):
    value = charged_fraction(depth, 1, sigma, sigma)
    print(f"Charged fraction at {depth} nm, charged start: {value:.3f}")
print(f"Chosen remaining deviation: {deviation:.2f}")
print(f"Depth for this deviation: {depth_formula:.2f} nm")
print(f"Largest random-path test error: {largest_mc_error:.4f}")
print(f"Proton energy: {energy_keV:.0f} keV")
print(f"Proton speed: {speed:.3e} m/s")
print(f"Rough stopping: {stopping:.1f} keV/nm")
print(f"Assumed capture energy power: {capture_power:.1f}")
print(f"Assumed loss energy power: {loss_power:.1f}")
print(f"Energy lost in 5 nm: {5*stopping:.2f} keV")
print(f"Largest fraction shift from slowing in 5 nm: {slowing_error:.4f}")
print(f"Disk radius: {disk_radius:.4f} nm")
print(f"Crystal mean hits in 4 nm, simulated: {mean_hits:.2f}")
print(f"Crystal mean hits in 4 nm, N*s*x: {expected_hits:.2f}")
print(f"Crystal 1/e depth, isotropic paths: {crystal_length:.2f} nm")
print(f"[110] fraction with no hit, simulated: {unhit_simulated:.3f}")
print(f"[110] fraction with no hit, formula: {unhit_formula:.3f}")
print(f"Assumed H- attachment cross section: {attachment:.4f} nm^2")
print(f"Assumed H- detachment cross section: {detachment:.3f} nm^2")
print(f"Equilibrium H- fraction: {steady[2]:.5f}")
print(f"Slowest three-state length: {three_state_length:.3f} nm")
print(f"Valence plasma energy: {plasma_energy_au*hartree_eV:.1f} eV")
print(f"Dynamic screening length: {screening_au*bohr_nm:.3f} nm")
print(f"Screened neutral-state binding: {binding_eV:.2f} eV")
print(f"Loss broadening: {broadening_eV:.2f} eV")
print(f"Broadening / binding: {broadening_eV/binding_eV:.2f}")
print("all good")
```

Printed output:

```
Silicon lattice parameter: 0.5431 nm
Silicon atomic density: 49.94 nm^-3
Each cross section: 1.0e-16 cm^2 = 0.010 nm^2
Mean free path of each process: 2.002 nm
Relaxation length L: 1.001 nm = 18.9 bohr
Equilibrium charged fraction: 0.50
Charged fraction at 0 nm, charged start: 1.000
Charged fraction at 1 nm, charged start: 0.684
Charged fraction at 2 nm, charged start: 0.568
Charged fraction at 4 nm, charged start: 0.509
Chosen remaining deviation: 0.01
Depth for this deviation: 3.92 nm
Largest random-path test error: 0.0012
Proton energy: 50 keV
Proton speed: 3.095e+06 m/s
Rough stopping: 0.1 keV/nm
Assumed capture energy power: -3.0
Assumed loss energy power: -0.5
Energy lost in 5 nm: 0.50 keV
Largest fraction shift from slowing in 5 nm: 0.0052
Disk radius: 0.0564 nm
Crystal mean hits in 4 nm, simulated: 2.01
Crystal mean hits in 4 nm, N*s*x: 2.00
Crystal 1/e depth, isotropic paths: 0.82 nm
[110] fraction with no hit, simulated: 0.785
[110] fraction with no hit, formula: 0.808
Assumed H- attachment cross section: 0.0001 nm^2
Assumed H- detachment cross section: 0.050 nm^2
Equilibrium H- fraction: 0.00100
Slowest three-state length: 1.003 nm
Valence plasma energy: 16.6 eV
Dynamic screening length: 0.123 nm
Screened neutral-state binding: 4.95 eV
Loss broadening: 1.02 eV
Broadening / binding: 0.21
all good
```
